**Transition-array moments: commutator traces against explicit line sums**

The program computes the strength-weighted energy moments of the array 4d² → 4d4f from Σ_q Tr(C_j†C_k), where C₀ = D_q is the upward dipole part and C_{n+1} = H_B C_n − C_n H_A − cC_n. H_A and H_B are the lower and upper Hamiltonians, and c is a reference energy. It asserts agreement with the sums over 81 lines found by diagonalization, through sixth order. It also asserts rotational invariance, the strength sum rule, the link between the mean and the G¹ exchange operator, and the additivity of Coulomb and spin-orbit variances. For round parameters in the rough regime of Sn¹²⁺, the output gives a mean of 90.44 eV and a standard deviation of 2.65 eV. The lines place 35.1% of the strength in a 2% band at 13.5 nm, while a Gaussian with the same mean and width places 23.7% there. In the joint upper space with 4p⁵4d³, configuration mixing raises the mean from 95.17 to 100.40 eV and narrows the width from 6.12 to 3.50 eV, so the isolated array is not a prediction of the tin spectrum.

## Numerical verification

```python
"""Energy moments of the 4d2 -> 4d4f transition array from commutator traces.

Result under test:  sum_q Tr(C_j^T C_k) = sum over lines of S*(Eb-Ea-c)^(j+k),
with C_0 = D_q (dipole part taking the lower to the upper configuration) and
C_(n+1) = Hb C_n - C_n Ha - c C_n.
Ha, Hb: Hamiltonians of the lower and upper configurations (eV); c: a chosen
centre (eV); S: line strength (e^2 a0^2); Ea, Eb: level energies (eV).
The right side is computed by diagonalization, the left side without it.
Radial integrals are round model values in the rough regime of Sn12+.
"""
from functools import lru_cache
from itertools import combinations
from math import comb, erf, factorial, sqrt

import numpy as np
from scipy import constants
from scipy.linalg import expm
from scipy.special import lpmv

HC = constants.h * constants.c / constants.e * 1e9      # eV nm
ELL = {"p": 1, "d": 2, "f": 3}
ORB = [(s, m, spin) for s in "pdf" for m in range(-ELL[s], ELL[s] + 1)
       for spin in (-0.5, 0.5)]
NORB = len(ORB)
SHELL = {s: [i for i, o in enumerate(ORB) if o[0] == s] for s in "pdf"}
NODES, WEIGHTS = np.polynomial.legendre.leggauss(14)


@lru_cache(None)
def theta(l, m):
    """Normalized polar part of a spherical harmonic at the nodes."""
    a = abs(m)
    norm = sqrt((2 * l + 1) / 2 * factorial(l - a) / factorial(l + a))
    return (-1) ** (a if m < 0 else 0) * norm * lpmv(a, l, NODES)


@lru_cache(None)
def angular(k, l1, m1, l2, m2):
    """<l1 m1| C^k_(m1-m2) |l2 m2> by quadrature."""
    if abs(m1 - m2) > k:
        return 0.0
    product = theta(l1, m1) * theta(k, m1 - m2) * theta(l2, m2)
    return sqrt(2 / (2 * k + 1)) * float(np.sum(WEIGHTS * product))


def coulomb(a, b, c, d, slater):
    """<ab|1/r12|cd>; electron 1 goes c->a and electron 2 goes d->b."""
    (sa, ma, ua), (sb, mb, ub) = ORB[a], ORB[b]
    (sc, mc, uc), (sd, md, ud) = ORB[c], ORB[d]
    if ua != uc or ub != ud or ma + mb != mc + md:
        return 0.0
    pair = sorted(("".join(sorted(sa + sc)), "".join(sorted(sb + sd))))
    total = 0.0
    for k in range(1, 6):
        radial = slater.get((k, pair[0], pair[1]), 0.0)
        if radial:
            total += (radial * angular(k, ELL[sc], mc, ELL[sa], ma)
                      * angular(k, ELL[sb], mb, ELL[sd], md))
    return total


def below(mask, i):
    """Number of occupied orbitals that precede orbital i."""
    return (mask & ((1 << i) - 1)).bit_count()


def occupied(mask):
    return [i for i in range(NORB) if mask >> i & 1]


def one_body(rows, cols, element):
    """Matrix of sum element[r,i] a+_r a_i between determinant lists."""
    index = {mask: n for n, mask in enumerate(rows)}
    targets = [np.nonzero(np.abs(element[:, i]) > 1e-13)[0].tolist()
               for i in range(NORB)]
    out = np.zeros((len(rows), len(cols)))
    for col, mask in enumerate(cols):
        for i in occupied(mask):
            base = mask ^ (1 << i)
            for r in targets[i]:
                if base >> r & 1:
                    continue
                row = index.get(base | (1 << r))
                if row is not None:
                    sign = (-1) ** (below(base, i) + below(base, r))
                    out[row, col] += sign * element[r, i]
    return out


def spin_orbit(zeta):
    out = np.zeros((NORB, NORB))
    for i, (s, m, u) in enumerate(ORB):
        z, l = zeta.get(s, 0.0), ELL[s]
        out[i, i] = z * m * u
        if u > 0 and m < l:
            j = ORB.index((s, m + 1, -0.5))
            out[i, j] = out[j, i] = z / 2 * sqrt(l * (l + 1) - m * (m + 1))
    return out


def raising_j():
    out = np.zeros((NORB, NORB))
    for i, (s, m, u) in enumerate(ORB):
        l = ELL[s]
        if m < l:
            out[ORB.index((s, m + 1, u)), i] = sqrt(l * (l + 1) - m * (m + 1))
        if u < 0:
            out[ORB.index((s, m, 0.5)), i] = 1.0
    return out


def hamiltonian(basis, slater, zeta):
    """Coulomb plus spin-orbit matrix; F0 terms are left to the averages."""
    groups = {}
    for i, j in combinations(range(NORB), 2):
        key = (ORB[i][1] + ORB[j][1], ORB[i][2] + ORB[j][2])
        groups.setdefault(key, []).append((i, j))
    table = {}
    for pairs in groups.values():
        for i, j in pairs:
            found = []
            for r, s in pairs:
                v = coulomb(r, s, i, j, slater) - coulomb(r, s, j, i, slater)
                if abs(v) > 1e-13:
                    found.append((r, s, v))
            table[i, j] = found
    index = {mask: n for n, mask in enumerate(basis)}
    out = one_body(basis, basis, spin_orbit(zeta))
    for col, mask in enumerate(basis):
        for i, j in combinations(occupied(mask), 2):
            base = mask ^ (1 << i) ^ (1 << j)
            parity = below(base, i) + below(base, j)
            for r, s, v in table[i, j]:
                if base >> r & 1 or base >> s & 1:
                    continue
                row = index.get(base | (1 << r) | (1 << s))
                if row is not None:
                    swaps = parity + below(base, r) + below(base, s)
                    out[row, col] += -v if swaps % 2 else v
    return out


def with_average(matrix, average):
    n = len(matrix)
    return matrix + (average - np.trace(matrix) / n) * np.eye(n)


def dipoles(upper, lower, radial):
    """The three components D_q that take lower to upper states."""
    result = []
    for q in (-1, 0, 1):
        element = np.zeros((NORB, NORB))
        for a, (sa, ma, ua) in enumerate(ORB):
            for b, (sb, mb, ub) in enumerate(ORB):
                if ELL[sa] == ELL[sb] + 1 and ua == ub and ma - mb == q:
                    element[a, b] = (radial[sb + sa]
                                     * angular(1, ELL[sa], ma, ELL[sb], mb))
        result.append(one_body(upper, lower, element))
    return result


def trace_table(Ha, Hb, D, centre, depth):
    """Table of sum_q Tr(C_j^T C_k) for j,k = 0..depth."""
    table = np.zeros((depth + 1, depth + 1))
    for component in D:
        chain = [component]
        for _ in range(depth):
            C = chain[-1]
            chain.append(Hb @ C - C @ Ha - centre * C)
        table += [[np.sum(x * y) for y in chain] for x in chain]
    return table


def moments(table):
    """Normalized moments from the shortest possible nestings."""
    top = 2 * (len(table) - 1)
    return np.array([table[n // 2, n - n // 2] for n in range(top + 1)]
                    ) / table[0, 0]


def state_strengths(Ha, Hb, D):
    ea, va = np.linalg.eigh(Ha)
    eb, vb = np.linalg.eigh(Hb)
    return ea, eb, sum((vb.T @ C @ va) ** 2 for C in D)


def level_starts(energy):
    return np.concatenate(([0], np.nonzero(np.diff(energy) > 1e-7)[0] + 1))


# ---- model parameters (eV; radial dipole integrals in a0) ----
slater = {(2, "dd", "dd"): 12.0, (4, "dd", "dd"): 8.0,
          (2, "dd", "ff"): 11.0, (4, "dd", "ff"): 7.0,
          (1, "df", "df"): 13.0, (3, "df", "df"): 8.0, (5, "df", "df"): 6.0}
names = ["F2(dd)", "F4(dd)", "F2(df)", "F4(df)", "G1(df)", "G3(df)", "G5(df)"]
zeta = {"d": 0.7, "f": 0.05}
radial = {"df": 0.9, "pd": 0.8}
gap, kT = 88.0, 30.0

# ---- isolated array ----
lower = [(1 << i) | (1 << j) for i, j in combinations(SHELL["d"], 2)]
upper = [(1 << i) | (1 << j) for i in SHELL["d"] for j in SHELL["f"]]
Ha = with_average(hamiltonian(lower, slater, zeta), 0.0)
Hb = with_average(hamiltonian(upper, slater, zeta), gap)
D = dipoles(upper, lower, radial)
jp = raising_j()
for H, basis in ((Ha, lower), (Hb, upper)):
    J = one_body(basis, basis, jp)
    assert np.allclose(H, H.T, atol=1e-11)
    assert np.max(np.abs(H @ J - J @ H)) < 1e-10

raw_table = trace_table(Ha, Hb, D, 0.0, 3)
raw = moments(raw_table)
S0, mean = raw_table[0, 0], raw[1]
table = trace_table(Ha, Hb, D, mean, 3)
central = moments(table)
sigma = sqrt(central[2])

# explicit lines, from diagonalization
ea, eb, S = state_strengths(Ha, Hb, D)
ia, ib = level_starts(ea), level_starts(eb)
ga, gb = np.diff(np.append(ia, len(ea))), np.diff(np.append(ib, len(eb)))
Ea, Eb = np.add.reduceat(ea, ia) / ga, np.add.reduceat(eb, ib) / gb
line_S = np.add.reduceat(np.add.reduceat(S, ib, axis=0), ia, axis=1)
line_E = Eb[:, None] - Ea[None, :]
Ja, Jb = (ga[None, :] - 1) / 2, (gb[:, None] - 1) / 2
allowed = (np.abs(Ja - Jb) <= 1) & (Ja + Jb >= 1)
assert np.max(line_S[~allowed]) < 1e-12 * S0
weight, photon = line_S[allowed], line_E[allowed]
total = weight.sum()
line_mean = np.sum(weight * photon) / total
line_central = np.array([np.sum(weight * (photon - line_mean) ** n) / total
                         for n in range(7)])
assert abs(total / S0 - 1) < 1e-11 and abs(mean - line_mean) < 1e-9
scaled_error = np.abs(central - line_central) / sigma ** np.arange(7)
assert np.max(scaled_error) < 1e-8
for n in range(7):                       # every split of the same order agrees
    splits = [table[j, n - j] for j in range(4) if 0 <= n - j <= 3]
    assert np.ptp(splits) < 1e-9 * S0 * sigma ** n

# cancellation when raw moments are combined afterwards
late = sum(comb(6, k) * raw[k] * (-mean) ** (6 - k) for k in range(7))
late_error = abs(late / line_central[6] - 1)
early_error = abs(central[6] / line_central[6] - 1)
assert late_error > 10 * early_error

# the two-way Hermitian dipole loses the odd moments
na = len(lower)
H_all = np.block([[Ha, np.zeros((na, len(upper)))],
                  [np.zeros((len(upper), na)), Hb]])
D_all = np.zeros_like(H_all)
D_all[na:, :na], D_all[:na, na:] = D[1], D[1].T
two_way = np.trace(D_all @ (H_all @ D_all - D_all @ H_all))
one_way = np.sum(D[1] * (Hb @ D[1] - D[1] @ Ha))
assert abs(two_way) < 1e-9 * one_way

# sum rule, and the operator that controls the mean
r2 = radial["df"] ** 2
assert np.allclose(sum(C.T @ C for C in D), 6 / 5 * r2 * np.eye(na), atol=1e-11)
assert abs(S0 - 54 * r2) < 1e-9
g1 = hamiltonian(upper, {(1, "df", "df"): 1.0}, {})
X = sum(C @ C.T for C in D) / r2
assert np.allclose(X, 3 / 7 * np.eye(len(upper)) + g1, atol=1e-11)
shift_from_g1 = np.sum(with_average(Hb, 0.0) * g1) / 54
assert abs(gap + shift_from_g1 - line_mean) < 1e-9


def mean_coefficient(one_slater, one_zeta):
    a = with_average(hamiltonian(lower, one_slater, one_zeta), 0.0)
    b = with_average(hamiltonian(upper, one_slater, one_zeta), 0.0)
    return moments(trace_table(a, b, D, 0.0, 1))[1]


coefficient = [mean_coefficient({key: 1.0}, {}) for key in slater]
so_coefficient = [mean_coefficient({}, {s: 1.0}) for s in "df"]
assert max(map(abs, coefficient[:2] + so_coefficient)) < 1e-11
shares = [c * v for c, v in zip(coefficient, slater.values())]
assert abs(gap + sum(shares) - line_mean) < 1e-9 and coefficient[4] > 0

# Coulomb and spin-orbit parts of the variance, each from its own line sum
part_variance = []
for part_slater, part_zeta in ((slater, {}), ({}, zeta)):
    a = with_average(hamiltonian(lower, part_slater, part_zeta), 0.0)
    b = with_average(hamiltonian(upper, part_slater, part_zeta), gap)
    xa, xb, w = state_strengths(a, b, D)
    e = xb[:, None] - xa[None, :]
    m = np.sum(w * e) / w.sum()
    part_variance.append(np.sum(w * (e - m) ** 2) / w.sum())
assert abs(sum(part_variance) - central[2]) < 1e-9

# thermal lower populations and emission weighting
rho = expm(-Ha / kT)
first = [Hb @ C - C @ Ha for C in D]
thermal_mean = (sum(np.sum(C * (F @ rho)) for C, F in zip(D, first))
                / sum(np.sum(C * (C @ rho)) for C in D))
hot = line_S * np.exp(-Ea / kT)[None, :]
assert abs(thermal_mean - np.sum(hot * line_E) / hot.sum()) < 1e-9
emission_mean = raw[5] / raw[4]
assert abs(emission_mean - np.sum(weight * photon ** 5)
           / np.sum(weight * photon ** 4)) < 1e-9

# strength inside a 2 percent band at 13.5 nm
low, high = HC / (13.5 * 1.01), HC / (13.5 * 0.99)
band = weight[(photon > low) & (photon < high)].sum() / total
gauss_band = (erf((high - mean) / sigma / sqrt(2))
              - erf((low - mean) / sigma / sqrt(2))) / 2

# ---- neglected mixing with 4p5 4d3, sized in the joint upper space ----
closed = sum(1 << i for i in SHELL["p"])
lower8 = [closed | mask for mask in lower]
upper8 = [closed | mask for mask in upper]
nf = len(upper8)
upper8 += [(closed ^ (1 << hole)) | sum(1 << i for i in trio)
           for hole in SHELL["p"] for trio in combinations(SHELL["d"], 3)]
slater8 = dict(slater)
slater8.update({(2, "dd", "pp"): 13.0, (1, "dp", "dp"): 16.0,
                (3, "dp", "dp"): 10.0, (1, "df", "dp"): 12.0,
                (3, "df", "dp"): 8.0})
zeta8 = dict(zeta, p=6.0)
gap_p = 84.0
Ha8 = with_average(hamiltonian(lower8, slater8, zeta8), 0.0)
Hb8 = hamiltonian(upper8, slater8, zeta8)
Hb8[:nf, :nf] = with_average(Hb8[:nf, :nf], gap)
Hb8[nf:, nf:] = with_average(Hb8[nf:, nf:], gap_p)
J8 = one_body(upper8, upper8, jp)
assert np.max(np.abs(Hb8 @ J8 - J8 @ Hb8)) < 1e-9
D8 = dipoles(upper8, lower8, radial)
alone = moments(trace_table(Ha8, Hb8[:nf, :nf], [C[:nf] for C in D8], mean, 2))
assert np.allclose(alone, central[:5], atol=1e-8)   # closed shell is inert
unmixed = Hb8.copy()
unmixed[:nf, nf:] = 0.0
unmixed[nf:, :nf] = 0.0
joint = []
for H in (unmixed, Hb8):
    t = trace_table(Ha8, H, D8, gap, 2)
    m = moments(t)
    xa, xb, w = state_strengths(Ha8, H, D8)
    e = xb[:, None] - xa[None, :]
    for n in range(5):
        direct = np.sum(w * (e - gap) ** n) / w.sum()
        assert abs(m[n] - direct) < 1e-8 * max(1.0, m[2] ** (n / 2))
    inside = w[(e > low) & (e < high)].sum() / w.sum()
    joint.append((t[0, 0], gap + m[1], sqrt(m[2] - m[1] ** 2), inside))
assert abs(joint[0][0] - joint[1][0]) < 1e-9

# ---- output ----
print("Model inputs, rough regime of Sn12+ (eV unless stated)")
for name, value, c, share in zip(names, slater.values(), coefficient, shares):
    print(f"{name} = {value:.1f} eV, coefficient in mean {c + 0.0:.6f}, "
          f"share {share + 0.0:.4f} eV")
print(f"zeta(4d) = {zeta['d']} eV, zeta(4f) = {zeta['f']} eV")
print(f"average-energy gap = {gap} eV, <4d|r|4f> = {radial['df']} a0")
print(f"states: lower {len(lower)}, upper {len(upper)}")
print(f"levels: lower {len(Ea)}, upper {len(Eb)}; lines {allowed.sum()}")
print(f"total strength: traces {S0:.6f}, lines {total:.6f} e^2 a0^2")
print(f"mean energy: traces {mean:.6f}, lines {line_mean:.6f} eV")
print(f"shift of mean from average gap = {mean - gap:.4f} eV")
for n in range(2, 7):
    print(f"central moment {n}: traces {central[n]:.6f}, "
          f"lines {line_central[n]:.6f} eV^{n}")
print(f"largest scaled difference = {np.max(scaled_error):.1e}")
print(f"order-6 relative error: centred first {early_error:.1e}, "
      f"raw combined later {late_error:.1e}")
print(f"standard deviation = {sigma:.4f} eV")
print(f"skewness = {central[3] / sigma**3:.4f}, "
      f"kurtosis = {central[4] / sigma**4:.4f} (Gaussian 3)")
print(f"variance: Coulomb {part_variance[0]:.4f}, "
      f"spin-orbit {part_variance[1]:.4f}, total {central[2]:.4f} eV^2")
print(f"wavelength at mean energy = {HC / mean:.4f} nm")
print(f"standard deviation in wavelength = {HC * sigma / mean**2:.4f} nm")
print(f"2% band at 13.5 nm = {low:.3f} to {high:.3f} eV")
print(f"strength in band: lines {band:.4f}, Gaussian {gauss_band:.4f}")
print(f"q=0 first-order trace: one-way {one_way:.4f}, "
      f"two-way {abs(two_way):.1e} eV e^2 a0^2")
print(f"thermal mean at kT = {kT} eV: {thermal_mean:.4f} eV, "
      f"change {thermal_mean - mean:+.4f} eV")
print(f"emitted-power mean, equal upper populations = {emission_mean:.4f} eV, "
      f"change {emission_mean - mean:+.4f} eV")
print("Joint upper space 4d4f + 4p5 4d3, further inputs:")
print(f"F2(pd) = {slater8[2, 'dd', 'pp']}, G1(pd) = {slater8[1, 'dp', 'dp']}, "
      f"G3(pd) = {slater8[3, 'dp', 'dp']} eV")
print(f"mixing R1 = {slater8[1, 'df', 'dp']}, R3 = {slater8[3, 'df', 'dp']} eV; "
      f"zeta(4p) = {zeta8['p']} eV")
print(f"4p5 4d3 average gap = {gap_p} eV, <4p|r|4d> = {radial['pd']} a0")
print(f"joint upper states = {len(upper8)}, nonzero share of matrix = "
      f"{np.mean(np.abs(Hb8) > 1e-10):.4f}")
for label, (strength, m, s, inside) in zip(("off", "on"), joint):
    print(f"mixing {label}: strength {strength:.4f} e^2 a0^2, mean {m:.4f} eV "
          f"({HC / m:.4f} nm)")
    print(f"mixing {label}: standard deviation {s:.4f} eV, "
          f"strength in band {inside:.4f}")
print("PASS")
```

Printed output:

```
Model inputs, rough regime of Sn12+ (eV unless stated)
F2(dd) = 12.0 eV, coefficient in mean -0.000000, share -0.0000 eV
F4(dd) = 8.0 eV, coefficient in mean 0.000000, share 0.0000 eV
F2(df) = 11.0 eV, coefficient in mean -0.025397, share -0.2794 eV
F4(df) = 7.0 eV, coefficient in mean -0.010582, share -0.0741 eV
G1(df) = 13.0 eV, coefficient in mean 0.217460, share 2.8270 eV
G3(df) = 8.0 eV, coefficient in mean -0.002116, share -0.0169 eV
G5(df) = 6.0 eV, coefficient in mean -0.002405, share -0.0144 eV
zeta(4d) = 0.7 eV, zeta(4f) = 0.05 eV
average-energy gap = 88.0 eV, <4d|r|4f> = 0.9 a0
states: lower 45, upper 140
levels: lower 9, upper 20; lines 81
total strength: traces 43.740000, lines 43.740000 e^2 a0^2
mean energy: traces 90.442184, lines 90.442184 eV
shift of mean from average gap = 2.4422 eV
central moment 2: traces 7.009723, lines 7.009723 eV^2
central moment 3: traces -11.094008, lines -11.094008 eV^3
central moment 4: traces 171.393596, lines 171.393596 eV^4
central moment 5: traces -748.065443, lines -748.065443 eV^5
central moment 6: traces 7610.682677, lines 7610.682677 eV^6
largest scaled difference = 2.5e-13
order-6 relative error: centred first 1.1e-14, raw combined later 3.3e-07
standard deviation = 2.6476 eV
skewness = -0.5978, kurtosis = 3.4881 (Gaussian 3)
variance: Coulomb 6.4072, spin-orbit 0.6025, total 7.0097 eV^2
wavelength at mean energy = 13.7087 nm
standard deviation in wavelength = 0.4013 nm
2% band at 13.5 nm = 90.931 to 92.768 eV
strength in band: lines 0.3512, Gaussian 0.2369
q=0 first-order trace: one-way 1318.6470, two-way 0.0e+00 eV e^2 a0^2
thermal mean at kT = 30.0 eV: 90.4559 eV, change +0.0137 eV
emitted-power mean, equal upper populations = 90.7434 eV, change +0.3013 eV
Joint upper space 4d4f + 4p5 4d3, further inputs:
F2(pd) = 13.0, G1(pd) = 16.0, G3(pd) = 10.0 eV
mixing R1 = 12.0, R3 = 8.0 eV; zeta(4p) = 6.0 eV
4p5 4d3 average gap = 84.0 eV, <4p|r|4d> = 0.8 a0
joint upper states = 860, nonzero share of matrix = 0.0183
mixing off: strength 135.9000 e^2 a0^2, mean 95.1656 eV (13.0283 nm)
mixing off: standard deviation 6.1203 eV, strength in band 0.1567
mixing on: strength 135.9000 e^2 a0^2, mean 100.3970 eV (12.3494 nm)
mixing on: standard deviation 3.5035 eV, strength in band 0.0025
PASS
```
